# Noise of a tunnel junction from detailed balance

An Al/Al$_2$O$_3$/Al junction with both electrodes in the normal state can serve as a thermometer: its current noise, its mean current and its voltage together fix its temperature. The relation used is

$$S_I = 2qI\coth\!\left(\frac{qV}{2kT}\right).$$

It is derived below twice, first by counting random tunnelling events and then by scattering electron waves.

## Conventions and common premises

- $q>0$ is the elementary charge. The voltage is counted so that the chemical potentials obey $\mu_L-\mu_R=qV$. The current $I$ is counted positive when electrons go from left to right.
- Both electrodes are reservoirs at the same temperature $T$, with occupations $f_{L,R}(E)=1/[e^{(E-\mu_{L,R})/kT}+1]$. Energies on both sides are measured on one common scale.
- Tunnelling is elastic and the voltage is held constant.
- $S_I$ is the one-sided spectral density at low frequency, $S_I=2\int_{-\infty}^{\infty}C(\tau)\,d\tau$, where $C(\tau)$ is the autocorrelation of the current fluctuation.

Both routes find the noise from the charge $Q$ transferred in a time $t$. For a stationary current,

$$\mathrm{Var}\,Q=\int_{-t}^{t}(t-|\tau|)\,C(\tau)\,d\tau .$$

If the correlations decay fast enough for $\int|\tau|\,|C|\,d\tau$ to be finite, division by $t$ gives

$$S_I=2\lim_{t\to\infty}\frac{\mathrm{Var}\,Q}{t}. \qquad (1)$$

## Route 1: detailed balance and counting

**Step 1: the rates.** For small transmission, Fermi's golden rule gives the forward (left to right) and reverse rates

$$\Gamma_+=\int W f_L(1-f_R)\,dE,\qquad \Gamma_-=\int W f_R(1-f_L)\,dE .$$

The weight $W(E)$ contains the squared tunnelling matrix element and the densities of states of both electrodes. It is the same in both directions because the tunnelling Hamiltonian is Hermitian. It may depend on energy and on voltage.

**Step 2: their ratio.** Since $f/(1-f)=e^{-(E-\mu)/kT}$ for each electrode,

$$\frac{f_L(1-f_R)}{f_R(1-f_L)}=e^{(\mu_L-\mu_R)/kT}=e^{qV/kT}.$$

The energy has cancelled. The factor therefore comes out of the integral, whatever $W(E)$ is:

$$\Gamma_+=e^{qV/kT}\,\Gamma_- . \qquad (2)$$

**Step 3: the counting statistics.** Let $N$ be the net number of electrons transferred from left to right, with $N=0$ at the start. If events are independent and the rates constant, the probability $p_N$ obeys

$$\dot p_N=\Gamma_+p_{N-1}+\Gamma_-p_{N+1}-(\Gamma_++\Gamma_-)p_N .$$

Multiplying by $N$ or $N^2$ and summing gives

$$\frac{d\langle N\rangle}{dt}=\Gamma_+-\Gamma_-,$$

$$\frac{d\langle N^2\rangle}{dt}=\Gamma_+(2\langle N\rangle+1)+\Gamma_-(1-2\langle N\rangle).$$

Subtracting $d\langle N\rangle^2/dt=2\langle N\rangle(\Gamma_+-\Gamma_-)$ from the second line leaves

$$\frac{d\,\mathrm{Var}\,N}{dt}=\Gamma_++\Gamma_- .$$

Opposite events cancel in the mean current, but their variances add.

**Step 4: the noise.** With $\mathrm{Var}\,Q=q^2\,\mathrm{Var}\,N$ and equation (1),

$$I=q(\Gamma_+-\Gamma_-),\qquad S_I=2q^2(\Gamma_++\Gamma_-).$$

Dividing, and inserting equation (2), gives for $V\neq0$

$$\frac{S_I}{2qI}=\frac{e^{qV/kT}+1}{e^{qV/kT}-1}=\coth\!\left(\frac{qV}{2kT}\right).$$

## Route 2: scattering of electron waves

This route uses no tunnelling rates and does not assume independent events. It treats non-interacting electrons at any transmission and takes the small-transmission limit last.

**Step 1: the transferred number.** At each energy the scattering problem separates into eigenchannels, each with one incoming state per lead. Spin directions count as separate channels. In one channel, let $a_L,a_R$ annihilate incoming electrons and $b_L,b_R$ outgoing ones. They are related by a unitary matrix,

$$b=s\,a,\qquad s=\begin{pmatrix} r&t'\\ t_s&r'\end{pmatrix},\qquad D=|t_s|^2 .$$

The number gained by the right lead is outgoing minus incoming:

$$\hat n=b_R^\dagger b_R-a_R^\dagger a_R=\sum_{\alpha\beta}A_{\alpha\beta}\,a_\alpha^\dagger a_\beta .$$

Inserting $b_R=t_sa_L+r'a_R$ and $|r'|^2=1-D$ gives

$$A=\begin{pmatrix} D&t_s^*r'\\ t_sr'^*&-D\end{pmatrix}.$$

**Step 2: mean and variance.** The incoming states are independently occupied with probabilities $f_L$ and $f_R$. The mean is $\langle\hat n\rangle=D(f_L-f_R)$. Wick's theorem gives the variance

$$v=\sum_{\alpha\beta}|A_{\alpha\beta}|^2f_\alpha(1-f_\beta).$$

With $|A_{LR}|^2=|A_{RL}|^2=D(1-D)$ this becomes

$$v=D^2\left[f_L(1-f_L)+f_R(1-f_R)\right]+D(1-D)\,B,$$

$$B=f_L(1-f_R)+f_R(1-f_L).$$

Because $B-f_L(1-f_L)-f_R(1-f_R)=(f_L-f_R)^2$, the variance simplifies to

$$v=D\,B-D^2(f_L-f_R)^2 . \qquad (3)$$

**Step 3: sum over packets.** In a long time $t$, an energy interval $dE$ supplies $t\,dE/h$ incoming wave packets per lead and channel. Different packets are independent, so their means and variances add. With equation (1),

$$I=\frac{q}{h}\sum_n\int D_n(f_L-f_R)\,dE,\qquad S_I=\frac{2q^2}{h}\sum_n\int v_n\,dE .$$

**Step 4: small transmission.** To first order in $D_n$, equation (3) gives $v_n=D_nB$. Write $f_L=(1-\tanh a)/2$ and $f_R=(1-\tanh b)/2$, with $a=(E-\mu_L)/2kT$ and $b=(E-\mu_R)/2kT$. Then

$$\frac{B}{f_L-f_R}=\frac{1-\tanh a\,\tanh b}{\tanh b-\tanh a}=\coth(b-a)=\coth\!\left(\frac{qV}{2kT}\right).$$

This ratio does not depend on energy, so it leaves the integral for any $D_n(E)$. The result is again $S_I=2qI\coth(qV/2kT)$.

**How small is small?** Let $S_0$ denote this result, evaluated with the actual current, and let $D_{\max}$ be the largest transmission. The last term of equation (3) lowers the noise, and $(f_L-f_R)^2\le B$. Hence

$$0\le\frac{S_0-S_I}{S_0}\le D_{\max}.$$

## A check on the density of states

Take $qV=2kT$ and measure $E$ from the midpoint of the two chemical potentials, with $x=E/kT$. Two assumed weights $w(x)$ represent a flat and a strongly energy-dependent junction. The integrals are $J_-=\int w(f_L-f_R)\,dx$, proportional to $I$, and $J_+=\int wB\,dx$, proportional to $S_I$.

| Assumed weight | $J_-$ | $J_+$ | $J_+/J_-$ |
|---|---|---|---|
| $w=1$ | 2.00 | 2.63 | 1.31 |
| $w=e^{x/3}$ | 2.46 | 3.23 | 1.31 |

The current and the noise both change with the weight. Their ratio stays at $\coth 1$, which is 1.31.

## Reading the thermometer

Define the measured ratio $y=S_I/(2qI)$. Solving $y=\coth(qV/2kT)$ for temperature gives, for $V>0$,

$$T=\frac{qV}{k\,\ln\!\left[(y+1)/(y-1)\right]} .$$

No barrier height, oxide thickness or junction area appears.

Consider a made-up reading, with noise from the amplifier already subtracted:

- voltage: 1 mV
- current: 10⁻⁶ A
- noise: 3.64 × 10⁻²⁵ A$^2$/Hz

The ratio is $y=$ 1.136, and the temperature is 4.21 K.

To see how a noise error propagates, hold $V$ and $I$ fixed and differentiate. With $u=qV/kT$,

$$\frac{\delta T}{T}=\frac{\sinh u}{u}\,\frac{\delta S_I}{S_I}.$$

Here $u=$ 2.75, so the amplification factor is 2.84. A noise error of 1 % becomes a temperature error of 2.84 %, or 0.120 K. The factor $\sinh u/u$ grows with $u$, so a lower bias makes the temperature less sensitive to a given relative noise error.

Two limits connect the formula to familiar noise laws:

- **Zero bias.** If $I\approx GV$ near $V=0$, then $S_I\to4kTG$, the Johnson–Nyquist noise.
- **High bias.** For $qV\gg kT$, the hyperbolic cotangent tends to 1 and $S_I\to2qI$, the shot noise.

## What each route assumes

Both routes need the common premises listed at the start. Equal temperatures are essential to the cancellation: with $T_L\ne T_R$, the ratio in Step 2 of Route 1 depends on energy and cannot be taken out of the integral.

**Route 1** assumes golden-rule rates, constant in time, and statistically independent one-electron events. Once equation (2) is given, Steps 3 and 4 make no further use of the electronic structure. Any independent one-electron transfers with the same rate ratio therefore give the same ratio $S_I/(2qI)$ for $V\neq0$.

**Route 2** assumes non-interacting electrons, a unitary scattering matrix and independently occupied incoming states. It does not assume independent tunnelling events. Small transmission enters in its last step, and equation (3) bounds the error made there.